# Linear-parabolic removal of sacrificial oxide along a straight buried channel

Before an etch time can be set for a buried oxide channel, one has to decide whether the channel length may simply be divided by the etch rate measured on an open film. That estimate assumes that the acid at the receding oxide is as strong as the acid in the bath. In a long channel it is weaker, because HF must diffuse through all the length already emptied. The calculation below gives the extra time and the length at which it begins to matter.

Take a straight channel of constant cross-section, filled with oxide and open at $x=0$ to a bath with HF concentration $C_b$. Its walls do not react. At time $t$ the oxide has been removed up to a plane front at $x=\delta(t)$, with $\delta(0)=0$, and the emptied part is full of liquid. The concentration $C(x,t)$ is taken as uniform over the cross-section. It counts HF in moles per volume, with its ionic forms lumped into one species of constant diffusivity $D$. The temperature is uniform, and the bath holds $C=C_b$ at the mouth.

The overall reaction is

$$\mathrm{SiO_2+6\,HF\rightarrow H_2SiF_6+2\,H_2O}.$$

The surface consumes HF at the rate $kC_s$ per area and time, where $C_s=C(\delta,t)$ and $k$ has the unit of a speed. This is the first-order assumption. Let $n$ be the moles of SiO$_2$ per volume of solid. When the front advances by $d\delta$, each unit of area loses $n\,d\delta$ moles of oxide and consumes $6n\,d\delta$ moles of HF, so

$$6n\,\frac{d\delta}{dt}=kC_s. \tag{1}$$

On an open, well-stirred film $C_s=C_b$, and the front moves at the blanket rate

$$R_0=\frac{kC_b}{6n}=k\varepsilon,\qquad \varepsilon=\frac{C_b}{6n}. \tag{2}$$

The pure number $\varepsilon$ compares the HF held in a volume of bath with the HF needed to dissolve the same volume of oxide.

As the solid disappears, liquid may be drawn in through the mouth. Write its mean speed as $u=\alpha\,d\delta/dt$. If dissolution leaves the liquid volume unchanged, liquid must fill the whole space vacated and $\alpha=1$. If the liquid expands by just the volume of solid lost, there is no inflow and $\alpha=0$. These are two sample cases, not strict bounds. The HF balance in the liquid is

$$\frac{\partial C}{\partial t}+u\frac{\partial C}{\partial x}=D\frac{\partial^2C}{\partial x^2}. \tag{3}$$

The front itself moves, so the HF reaching it per area is the flux relative to the front:

$$-D\left.\frac{\partial C}{\partial x}\right|_{\delta}+\left(u-\frac{d\delta}{dt}\right)C_s=kC_s. \tag{4}$$

To see which terms matter, measure length in units of

$$\ell=\frac{D}{k}$$

and time in units of $\ell/R_0$. Put $x=\ell X$, $\delta=\ell s$, $C=C_bc$ and $t=\ell\tau/R_0$. Equation (1) becomes $ds/d\tau=c_s$. Substituting in (3) and multiplying by $\ell^2/(DC_b)$ leaves the factor $R_0\ell/D=R_0/k=\varepsilon$ on the left. Dividing (4) by $kC_b$ gives the front condition. Hence

$$\varepsilon\left(\frac{\partial c}{\partial\tau}+\alpha c_s\frac{\partial c}{\partial X}\right)=\frac{\partial^2c}{\partial X^2},\qquad
-\left.\frac{\partial c}{\partial X}\right|_{s}=c_s+(1-\alpha)\varepsilon c_s^2. \tag{5}$$

Storage of HF, inflow and motion of the front all carry the factor $\varepsilon$. When $\varepsilon\ll1$ they drop out at leading order. The front then moves so slowly that diffusion keeps the profile steady for the current depth.

In this quasi-steady limit $\partial^2C/\partial x^2=0$, so $C$ falls linearly from $C_b$ to $C_s$. The flux through the liquid equals the consumption at the surface:

$$\frac{D(C_b-C_s)}{\delta}=kC_s.$$

Multiplying by $\delta/D$ gives $C_b-C_s=C_s\delta/\ell$, and therefore

$$C_s=\frac{C_b}{1+\delta/\ell}. \tag{6}$$

With (1) and (2), the front speed is

$$\frac{d\delta}{dt}=\frac{R_0}{1+\delta/\ell}. \tag{7}$$

Separating the variables, $(1+\delta/\ell)\,d\delta=R_0\,dt$, and integrating from $\delta=0$ at $t=0$ gives the linear-parabolic law

$$\boxed{\;\delta+\frac{\delta^2}{2\ell}=R_0t\;} \tag{8}$$

Multiplied by $2\ell$, it reads

$$\delta^2+A\delta=Bt,\qquad A=2\ell=\frac{2D}{k},\qquad B=2\ell R_0=2D\varepsilon. \tag{9}$$

The area of the cross-section has cancelled, because the same area carries the flux and is etched. The coefficient $B$ contains no $k$, since it describes supply by diffusion alone. At fixed $k$ and $D$, $A$ does not depend on the bath concentration while $B$ is proportional to it, so doubling $C_b$ halves the time to every depth within this leading-order model.

To find the depth at a given time, complete the square in (9): $(\delta+\ell)^2=\ell^2+2\ell R_0t$. The depth is positive, so the positive root applies, and multiplying above and below by the conjugate sum gives

$$\delta=\sqrt{\ell^2+2\ell R_0t}-\ell=\frac{2R_0t}{1+\sqrt{1+2R_0t/\ell}}. \tag{10}$$

For $R_0t\ll\ell$ the square root expands to give $\delta\simeq R_0t-(R_0t)^2/(2\ell)$, and the surface reaction sets the pace. For $R_0t\gg\ell$ one finds $\delta\simeq\sqrt{Bt}-\ell$, and diffusion sets it. The rate has fallen to half its initial value at $\delta=\ell$, while the two terms on the left of (8) become equal at $\delta=2\ell$. These are different markers of one gradual change. The local exponent follows from (7) and (8), with $s=\delta/\ell$:

$$\frac{d\ln\delta}{d\ln t}=\frac{t}{\delta}\frac{d\delta}{dt}
=\frac{1+s/2}{R_0}\,\frac{R_0}{1+s}=\frac{1+s/2}{1+s}. \tag{11}$$

It falls from 1 to 1/2 as the channel deepens.

Division of (8) by $R_0\delta$ gives a form suited to measured depths,

$$\frac{t}{\delta}=\frac1{R_0}+\frac{\delta}{B}. \tag{12}$$

Under the assumptions of the model, a plot of $t/\delta$ against $\delta$ is a straight line. Its intercept is $1/R_0$ and its slope is $1/B$, from which $\ell=B/(2R_0)$.

The terms dropped from (5) can be estimated by taking the expansion one order further. Write $c=c_0+\varepsilon c_1$ and $p=1+s$, and use the depth $s$ as the clock. The leading profile is $c_0=1-X/p$, so $\partial c_0/\partial X=-1/p$. Since $ds/d\tau=1/p$ at this order, $\partial c_0/\partial\tau=X/p^3$. The terms of order $\varepsilon$ in (5) are then

$$\frac{\partial^2c_1}{\partial X^2}=\frac{X}{p^3}-\frac{\alpha}{p^2},\qquad
-\left.\frac{\partial c_1}{\partial X}\right|_s=c_1(s)+\frac{1-\alpha}{p^2}.$$

The bath fixes $c_1(0)=0$, so two integrations give

$$c_1=\frac{X^3}{6p^3}-\frac{\alpha X^2}{2p^2}+bX.$$

Inserting this in the front condition determines $b$:

$$bp=-\frac{s^2}{2p^3}+\frac{\alpha s}{p^2}-\frac{s^3}{6p^3}+\frac{\alpha s^2}{2p^2}-\frac{1-\alpha}{p^2}.$$

Now evaluate $c_1$ at $X=s$. The terms without $\alpha$ from storage combine, using $p-s=1$, to $s^3/(6p^4)-s^3/(2p^4)=-s^3/(3p^4)$. The inflow terms combine to $\alpha s^2(-p+2+s)/(2p^3)=\alpha s^2/(2p^3)$. Thus

$$c_1(s)=-\frac{s^3}{3p^4}+\frac{\alpha s^2}{2p^3}-\frac{(1-\alpha)s}{p^3}.$$

Because $d\tau/ds=1/c_s\simeq p-\varepsilon p^2c_1(s)$,

$$\frac{d\tau}{ds}=1+s+\varepsilon\left[\frac{s^3}{3(1+s)^2}-\frac{\alpha s^2}{2(1+s)}+\frac{(1-\alpha)s}{1+s}\right]. \tag{13}$$

For $s\gg1$ the bracket tends to $s(1/3-\alpha/2)$ plus terms that stay bounded. The time to a given depth is therefore multiplied by $1+\varepsilon(1/3-\alpha/2)$ in a very deep channel.

This factor can be reached by a separate route. In the deep limit $C_s$ is negligible beside $C_b$, and the moving-boundary problem has a similarity solution with $\eta=x/(2\sqrt{Dt})$ and $\delta=2\lambda\sqrt{Dt}$. Equation (3) reduces to $C''=-2(\eta-\alpha\lambda)C'$, where primes denote derivatives with respect to $\eta$. Let $G=-C'(\lambda)$. One integration gives

$$-C'=G\,e^{(1-\alpha)^2\lambda^2-(\eta-\alpha\lambda)^2},$$

and a second, from mouth to front, gives $C_b=GI$ with

$$I=\int_0^\lambda e^{(1-\alpha)^2\lambda^2-(\eta-\alpha\lambda)^2}\,d\eta.$$

The flux at the front must supply $6n\,d\delta/dt=6n\lambda\sqrt{D/t}$. Since the flux is $DG/(2\sqrt{Dt})$, this requires $G=12n\lambda$, and so $\varepsilon=2\lambda I$. For small $\lambda$, expanding the exponential gives $I\simeq\lambda+\lambda^3(2/3-\alpha)$. The parabolic law predicts $\delta^2=2D\varepsilon t$, whereas the similarity solution has $\delta^2=4\lambda^2Dt$. The ratio of the true time to the predicted one is therefore

$$\frac{\varepsilon}{2\lambda^2}\simeq1+\lambda^2\left(\frac23-\alpha\right)\simeq1+\varepsilon\left(\frac13-\frac\alpha2\right),$$

where the last step uses $\lambda^2\simeq\varepsilon/2$. The two routes agree.

The law was also tested against numerical integration of the full problem (5). For $\varepsilon=0.001$, both values of $\alpha$ and scaled depths 0.1, 0.5, 1 and 5, the times differed from (8) by at most 0.032 %. For $\varepsilon=0.01$ and depths 0.5, 1 and 5, the correction in (13) was reproduced to within 0.15 % of its own size.

As an example, consider phosphosilicate glass, used as a sacrificial layer in surface micromachining, in a channel 1000 µm long, 20 µm wide and 1 µm high between polysilicon walls. The bath contains 5 mol/L HF, the blanket rate is 2 µm/min and $D=1.5\times10^{-9}$ m$^2$/s. These are rough typical values. The glass is counted as SiO$_2$ of density 2.20 g/cm$^3$ and molar mass 60.08 g/mol, which neglects its phosphorus. Then

$$n=\frac{2200\ \mathrm{g/L}}{60.08\ \mathrm{g/mol}}=36.62\ \mathrm{mol/L},\qquad
\varepsilon=\frac{5.0}{6\times36.62}=0.02276.$$

The blanket rate is $3.333\times10^{-8}$ m/s, so $k=R_0/\varepsilon=1.465\times10^{-6}$ m/s and $\ell=D/k=1024$ µm. The coefficients are $A=2048$ µm and $B=4096$ µm$^2$/min. More digits are kept here than the rough inputs deserve, so that the arithmetic can be followed. The time to empty the channel is

$$t=\frac{1000}{2.00}\ \mathrm{min}+\frac{1000^2}{4096}\ \mathrm{min}
=500\ \mathrm{min}+244\ \mathrm{min}=744\ \mathrm{min},$$

or about 12.4 h. A steady diffusion problem solved on a discrete grid at each depth, with the resulting front speeds integrated, gives the same 744 min.

Dividing the length by the blanket rate would stop the etch after 500 min, about a third too early relative to the full time. A short trial does not cure this. The first 100 µm take 52.4 min, and scaling that time by ten gives 524 min. By the end of the channel the front HF concentration has dropped to 2.53 mol/L and the rate to 1.01 µm/min. Half the full time clears 580 µm, and the second half clears the remaining 420 µm. The local exponent at the end is 0.753, so this channel lies between the two limits, and a pure square-root law would fit it poorly.

Equation (8) also gives a rule for the choice posed at the start. Diffusion adds the fraction $\delta/(2\ell)$ to the blanket-rate time. For an addition below 10 % the channel must be shorter than $0.2\ell$, here about 205 µm. Conversely, the linear term is below 10 % of the parabolic one only for $\delta>20\ell$, here about 20 mm. Both figures assume first-order kinetics and the stated $D$, $R_0$ and $C_b$.

Some neglected effects are small for these numbers. Storage and inflow change the full time by $+0.50$ % for $\alpha=0$ and $-0.10$ % for $\alpha=1$. Supply at the mouth can be estimated by replacing the opening with a hemisphere of equal area, $2\pi r^2=wh$, where $w$ and $h$ are the channel width and height. Steady radial diffusion towards it carries $2\pi rD\,\Delta C$ for a concentration drop $\Delta C$. Per channel area this is $D\,\Delta C/r$, the same as for an extra channel length $r=\sqrt{wh/(2\pi)}=1.78$ µm. Replacing $\delta$ by $\delta+r$ in the diffusion resistance adds $r\delta/(\ell R_0)$ to the time, or 0.12 %. For a mouth this wide and flat in a plane wall the hemisphere overestimates the resistance, so the true addition is smaller still. This holds for an isolated mouth in a bath that is otherwise uniform. A stagnant layer over many closely spaced mouths would act over a greater length.

The reaction order can matter more. Suppose that 30 % of the blanket rate is second order in HF, with the blanket rate held fixed. In the front speed $R_0c_s$ the factor $c_s$ is then replaced by $f(c_s)=0.7c_s+0.3c_s^2$, and the flux balance becomes $1-c_s=sf(c_s)$. For $0<c_s<1$ we have $f(c_s)<c_s$, so $1-c_s<sc_s$ and $c_s>1/(1+s)$. The speed in units of $R_0$ is $f=(1-c_s)/s$, which is therefore below $1/(1+s)$. The front is slower at every depth, and the full time rises by 6.4 %. The 30 % share is an assumption chosen to show the sensitivity.

A change of bath temperature acts on both parts of the time. With rough activation energies of 0.30 eV for $k$ and 0.20 eV for $D$, warming from 298 K to 303 K multiplies them by 1.213 and 1.137. At fixed $C_b$ and $n$, the linear part of the time scales as $1/k$ and the parabolic part as $1/D$:

$$t=\frac{500}{1.213}\ \mathrm{min}+\frac{244.1}{1.137}\ \mathrm{min}\simeq627\ \mathrm{min},$$

which is 16 % less than before.

Two further effects concern the long, thin shape and the reaction products. If the walls etch at an assumed 0.01 nm/min, the volume removed per minute from all the exposed wall at the end is 2.1 % of that removed at the front. This is a ratio of volumes, not a change in time. A wall exposed throughout loses 7.4 nm per side. The product H$_2$SiF$_6$ must diffuse out at one sixth of the HF flux. If it has the same diffusivity and is absent from the bath, its front concentration is $(C_b-C_s)/6=0.41$ mol/L at the end. Its influence on $k$ and $D$ has not been calculated.

Oxide can also be removed in much more concentrated HF than in this example, and the etch rate of phosphosilicate glass depends on its phosphorus content and heat treatment. In concentrated acid the rate rises faster than in proportion to concentration, so the first-order law should not be carried over to it without a test. The 6.4 % above shows the effect of one assumed departure in this channel. The diffusivity matters on a similar scale: with $R_0$ and $C_b$ held fixed, a value of $D$ 20 % lower raises the parabolic part from 244 to 305 min and the full time by 8.2 %. In a straight channel much shorter than $\ell$ the model gives an almost linear advance. A slower-etching oxide shifts the balance towards this limit: at fixed $D$ and $\varepsilon$, $\ell=D\varepsilon/R_0$, so a tenfold lower blanket rate makes $\ell$ ten times longer and reduces the diffusion addition at 1000 µm from 49 % to about 5 % of the blanket-rate time. The remaining values are collected in the numerical output below.

## Values computed for the example and the checks

```
largest law deviation, eps=0.001: 0.0317 %
largest misfit of first correction, eps=0.01: 0.15 %
bath HF concentration: 5.0 mol/L
HF diffusivity: 1.50e-09 m^2/s
blanket etch rate R0: 2.00 um/min
oxide density: 2.20 g/cm^3
SiO2 molar mass: 60.08 g/mol
oxide molar density n: 36.62 mol/L
eps = C_b/(6n): 0.02276 (no unit)
HF consumption constant k: 1.465e-06 m/s
crossover length ell = D/k: 1024.1 um
A = 2D/k: 2048.2 um
B = 2*D*eps: 4096.4 um^2/min
channel length: 1000 um
channel width, height: 20, 1 um
depth 100 um: time 52.4 min, rate 1.822 um/min, front HF 4.555 mol/L
depth 250 um: time 140.3 min, rate 1.608 um/min, front HF 4.019 mol/L
depth 500 um: time 311.0 min, rate 1.344 um/min, front HF 3.360 mol/L
depth 1000 um: time 744.1 min, rate 1.012 um/min, front HF 2.530 mol/L
scaled channel length s: 0.9765 (no unit)
linear part of full time: 500.0 min
parabolic part of full time: 244.1 min
full time: 744.1 min = 12.40 h
full time, discretized diffusion: 744.1 min
depth at half the full time: 579.9 um
local exponent at channel end: 0.7530 (no unit)
deep-limit time factor, alpha=0: 1.00756 (no unit)
storage and inflow, alpha=0: time change +0.499 %
deep-limit time factor, alpha=1: 0.99621 (no unit)
storage and inflow, alpha=1: time change -0.103 %
assumed second-order share: 30 %
second-order share: time change +6.35 %
bath temperature: 298 K, warming 5 K
activation energies of k, D: 0.30, 0.20 eV
warming factors of k, D: 1.2126, 1.1371 (no unit)
warmer bath: time change -15.74 %
mouth equivalent length: 1.78 um
mouth resistance: time change +0.117 %
assumed wall etch rate: 0.010 nm/min
wall/front removed volume at end: 2.08 %
wall loss per side in full time: 7.44 nm
H2SiF6 at front at end: 0.412 mol/L
```
